# Orders and sizes of magnetocrystalline anisotropy in cobalt and iron: test program

```python
"""Orders of magnetocrystalline anisotropy in the spin-orbit coupling xi.

Result under test: with H = H0 - (split/2) n.sigma + xi L.S, H0 real, the
anisotropy starts as xi^2/W in a uniaxial crystal and xi^4/W^3 in a cubic one.
n: unit vector of magnetization, W: d-band width, split: exchange splitting,
kT: electronic smearing, mu: chemical potential. Energies in eV unless noted.
The atomic part works in Hartree atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = physical_constants["Hartree energy in eV"][0]
ALPHA = physical_constants["fine-structure constant"][0]
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


# ---------- angular momentum of real d orbitals ----------
def d_angular_momentum():
    """d orbitals as traceless symmetric matrices: xy, yz, zx, x2-y2, 3z2-r2."""
    shapes = np.zeros((5, 3, 3))
    for a, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
        shapes[a, i, j] = shapes[a, j, i] = 1 / np.sqrt(2)
    shapes[3] = np.diag([1, -1, 0]) / np.sqrt(2)
    shapes[4] = np.diag([-1, -1, 2]) / np.sqrt(6)
    vector_l = np.zeros((3, 3, 3), complex)
    for k in range(3):
        i, j = (k + 1) % 3, (k + 2) % 3
        vector_l[k, i, j], vector_l[k, j, i] = -1j, 1j
    return np.array([[[np.trace(p @ (g @ q - q @ g)) for q in shapes]
                      for p in shapes] for g in vector_l])


L = d_angular_momentum()
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(sum(c @ c for c in L), 6 * np.eye(5))
LS = sum(np.kron(SIGMA[i], L[i]) / 2 for i in range(3))
ls_norm = np.max(np.abs(np.linalg.eigvalsh(LS)))
assert abs(ls_norm - 1.5) < 1e-12


# ---------- thermodynamics of independent electrons ----------
def levels(h0, orbital_l, n, xi, split):
    size = h0.shape[-1]
    n = np.asarray(n, float) / np.linalg.norm(n)
    fixed = sum(np.kron(SIGMA[i], -split / 2 * n[i] * np.eye(size)
                        + xi / 2 * orbital_l[i]) for i in range(3))
    h = np.broadcast_to(fixed, h0.shape[:-2] + fixed.shape).copy()
    h[..., :size, :size] += h0
    h[..., size:, size:] += h0
    return np.linalg.eigvalsh(h)


def grand_potential(e, mu, kT, weights=1.0):
    return -kT * np.sum(weights * np.sum(np.logaddexp(0, (mu - e) / kT), -1))


def number(e, mu, kT, weights=1.0):
    return np.sum(weights * np.sum(expit((mu - e) / kT), -1))


def exponent(at_x, at_2x):
    return np.log2(abs(at_2x / at_x))


# ---------- generic small model: powers of xi in each angular harmonic ----------
rng = np.random.default_rng(3)
random_matrix = rng.normal(size=(5, 5))
H_LOW = (random_matrix + random_matrix.T) / 2
SPLIT, MU, KT = 1.5, 0.3, 0.3
angles = 2 * np.pi * np.arange(24) / 24


def harmonics(xi):
    values = [grand_potential(levels(H_LOW, L, (np.sin(t), 0, np.cos(t)),
                                     xi, SPLIT), MU, KT) for t in angles]
    return np.fft.rfft(values) / 24


plus, minus = [np.array([harmonics(s * x) for x in (0.06, 0.12)]) for s in (1, -1)]
even, odd = (plus + minus) / 2, (plus - minus) / 2
even_powers = [exponent(even[0, m], even[1, m]) for m in (2, 4, 6)]
odd_powers = [exponent(odd[0, m], odd[1, m]) for m in (2, 4)]
assert np.allclose(even_powers, [2, 4, 6], atol=0.3), even_powers
assert np.allclose(odd_powers, [3, 5], atol=0.3), odd_powers
assert np.max(np.abs(plus[:, 1::2])) < 1e-13


# ---------- explicit second-order sum against finite differences ----------
def second_order_tensor():
    e, v = np.linalg.eigh(H_LOW)
    lm = np.array([v.T @ c @ v for c in L])
    tensor = np.zeros((3, 3))
    for s in (1, -1):
        for t in (1, -1):
            ea, eb = e - s * SPLIT / 2, e - t * SPLIT / 2
            gap = ea[:, None] - eb[None, :]
            fa, fb = expit((MU - ea) / KT), expit((MU - eb) / KT)
            same = np.abs(gap) < 1e-10
            ratio = np.where(same, -(fa * (1 - fa) / KT)[:, None],
                             (fa[:, None] - fb) / np.where(same, 1, gap))
            tensor += s * t * np.einsum("imn,jnm,mn->ij", lm, lm, ratio).real
    return tensor / 8


def curvature(n, x=0.01):
    om = [grand_potential(levels(H_LOW, L, n, y, SPLIT), MU, KT)
          for y in (-x, 0, x)]
    return (om[0] - 2 * om[1] + om[2]) / (2 * x * x)


Q = second_order_tensor()
second_formula = Q[0, 0] - Q[2, 2]
second_numeric = curvature((1, 0, 0)) - curvature((0, 0, 1))
assert abs(second_formula - second_numeric) < 0.01 * np.max(np.abs(Q))


# ---------- small cubic model, tetragonal field, fixed electron number ----------
def small_anisotropy(h0, n1, n0, xi, scale=1.0, fixed_number=False):
    """Even part in xi of E(n1) - E(n0)."""
    split, mu, kT = scale * SPLIT, scale * MU, scale * KT
    electrons = number(levels(scale * h0, L, n0, 0, split), mu, kT)
    result = 0.0
    for sign in (1, -1):
        for direction, factor in ((n1, 0.5), (n0, -0.5)):
            e = levels(scale * h0, L, direction, sign * xi, split)
            m = mu
            if fixed_number:
                m = brentq(lambda y: number(e, y, kT) - electrons,
                           mu - 2, mu + 2, xtol=1e-14)
            result += factor * (grand_potential(e, m, kT) + (m - mu) * electrons)
    return result


X, Z, XY, XYZ = (1, 0, 0), (0, 0, 1), (1, 1, 0), (1, 1, 1)
H_CUBIC = np.diag([-0.4, -0.4, -0.4, 0.6, 0.6])
H_TETRA = H_CUBIC + np.diag([0.1, 0, 0, 0, 0])
cubic = [small_anisotropy(H_CUBIC, XY, Z, x) for x in (0.05, 0.1)]
tetra = [small_anisotropy(H_TETRA, X, Z, x) for x in (0.05, 0.1)]
cubic_power, tetra_power = exponent(*cubic), exponent(*tetra)
assert abs(cubic_power - 4) < 0.3 and abs(tetra_power - 2) < 0.3
cubic_wide = small_anisotropy(H_CUBIC, XY, Z, 0.05, scale=2) / cubic[0]
tetra_wide = small_anisotropy(H_TETRA, X, Z, 0.05, scale=2) / tetra[0]
assert abs(cubic_wide * 8 - 1) < 0.2 and abs(tetra_wide * 2 - 1) < 0.2
number_powers = []
for h0, n1, expected in ((H_LOW, X, 4), (H_CUBIC, XY, 6)):
    shift = [small_anisotropy(h0, n1, Z, x, fixed_number=True)
             - small_anisotropy(h0, n1, Z, x) for x in (0.06, 0.12)]
    number_powers.append(exponent(*shift))
    assert abs(number_powers[-1] - expected) < 0.4, number_powers


# ---------- atomic spin-orbit parameter; radial grid r = x^2 ----------
GRID_N = 1200
STEP = 5.0 / GRID_N
x_grid = STEP * np.arange(1, GRID_N + 1)
r = x_grid**2


def radial_states(potential, l, count):
    """Energies and probabilities per grid point of the lowest states."""
    diagonal = (1 / STEP**2 + ((2 * l + 1)**2 - 0.25) / (2 * r)
                + 4 * r * potential) / (4 * r)
    off = -1 / (8 * STEP**2 * x_grid[:-1] * x_grid[1:])
    e, g = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, count - 1))
    return e, (g**2).T


def atom_xi(charge, d_electrons):
    """3d coupling (eV), virial ratio -E/T, and 3d energy (eV)."""
    occupations = {0: [2, 2, 2, 1], 1: [6, 6], 2: [d_electrons]}
    potential = -(1 + (charge - 1) * np.exp(-r * charge**(1 / 3))) / r
    for _ in range(400):
        shell, band_energy = np.zeros(GRID_N), 0.0
        for l, occ in occupations.items():
            e, p = radial_states(potential, l, len(occ))
            shell += np.array(occ) @ p
            band_energy += np.dot(occ, e)
        inside = np.cumsum(shell) - shell / 2
        outer = shell / r
        hartree = inside / r + np.cumsum(outer[::-1])[::-1] - outer / 2
        density = shell / (4 * np.pi * r**2 * 2 * x_grid * STEP)
        exchange = -(3 * density / np.pi)**(1 / 3)
        new = -charge / r + hartree + exchange
        error = np.max(np.abs(r * (new - potential)))
        if error < 1e-5:
            break
        potential = 0.7 * potential + 0.3 * new
    assert error < 1e-5, error
    kinetic = band_energy - shell @ potential
    total = kinetic + shell @ (-charge / r + hartree / 2 + 0.75 * exchange)
    slope = (charge - inside) / r**2 + np.gradient(exchange, r)
    xi = ALPHA**2 / 2 * np.sum(p[0] * slope / r) * HARTREE
    return xi, -total / kinetic, e[0] * HARTREE


test_charge = 10
_, p_test = radial_states(-test_charge / r, 2, 1)
inverse_cube = np.sum(p_test[0] / r**3)
assert abs(inverse_cube / (test_charge**3 / 405) - 1) < 2e-3
xi_fe, virial_fe, e3d_fe = atom_xi(26, 7)
xi_co, virial_co, e3d_co = atom_xi(27, 8)
assert abs(virial_fe - 1) < 5e-3 and abs(virial_co - 1) < 5e-3


# ---------- d-band lattices ----------
def lattice(cell, sites, mesh):
    """Unscaled Bloch matrices, k weights, neighbours per site."""
    ids = np.stack(np.meshgrid(*[np.arange(m) for m in mesh],
                               indexing="ij"), -1).reshape(-1, 3)
    own = np.ravel_multi_index(ids.T, mesh)
    partner = np.ravel_multi_index(((-ids) % np.array(mesh)).T, mesh)
    keep = own <= partner                  # inversion: E(k) = E(-k)
    weights = np.where(own < partner, 2.0, 1.0)[keep] / len(ids)
    k = ids[keep] / np.array(mesh) @ (2 * np.pi * np.linalg.inv(cell).T)
    cells = np.array([(a, b, c) for a in range(-3, 4) for b in range(-3, 4)
                      for c in range(-3, 4)]) @ cell
    bonds = [(i, j, d) for i, p in enumerate(sites) for j, q in enumerate(sites)
             for d in cells + q - p if np.linalg.norm(d) > 1e-8]
    nearest = min(np.linalg.norm(d) for _, _, d in bonds)
    h = np.zeros((len(k), 5 * len(sites), 5 * len(sites)), complex)
    count = 0
    for i, j, d in bonds:
        length = np.linalg.norm(d)
        if length > 1.5 * nearest:
            continue
        count += 1
        axis = np.einsum("i,iab->ab", d / length, L)
        a, one = axis @ axis, np.eye(5)
        sigma_bond = (a - one) @ (a - 4 * one) / 4
        pi_bond = -a @ (a - 4 * one) / 3
        delta_bond = a @ (a - one) / 12
        hop = (-6 * sigma_bond + 4 * pi_bond - delta_bond) * (nearest / length)**5
        h[:, 5*i:5*i+5, 5*j:5*j+5] += np.exp(1j * k @ d)[:, None, None] * hop
    return h, weights, count // len(sites)


WIDTH = 5.0
SMEARINGS = (0.2, 0.4)


class Crystal:
    def __init__(self, cell, sites, mesh, electrons, split, scale=None):
        h, self.weights, self.neighbours = lattice(cell, sites, mesh)
        bands = np.linalg.eigvalsh(h)
        self.scale = scale or WIDTH / (bands.max() - bands.min())
        self.h, self.split, self.atoms = self.scale * h, split, len(sites)
        self.l = np.array([np.kron(np.eye(self.atoms), c) for c in L])
        up, down = self.scale * bands - split / 2, self.scale * bands + split / 2
        both = np.concatenate([up, down], -1)
        self.mu = [brentq(lambda m: number(both, m, t, self.weights)
                          - electrons * self.atoms, -20, 20, xtol=1e-13)
                   for t in SMEARINGS]
        self.moment = (number(up, self.mu[0], SMEARINGS[0], self.weights)
                       - number(down, self.mu[0], SMEARINGS[0], self.weights)
                       ) / self.atoms

    def energy(self, n, xi):
        e = levels(self.h, self.l, n, xi, self.split)
        return np.array([grand_potential(e, m, t, self.weights)
                         for m, t in zip(self.mu, SMEARINGS)]) / self.atoms


bcc = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / 2
c_over_a = np.sqrt(8 / 3)
hcp = np.array([[1, 0, 0], [-0.5, np.sqrt(3) / 2, 0], [0, 0, c_over_a]])
hcp_sites = np.array([[0, 0, 0], [0.5, np.sqrt(3) / 6, c_over_a / 2]])
bcc_sites = np.zeros((1, 3))
fe = Crystal(bcc, bcc_sites, (30, 30, 30), 7, 2.0)
co = Crystal(hcp, hcp_sites, (24, 24, 14), 8, 1.5)
assert fe.neighbours == 14 and co.neighbours == 18

fe_small = [4 * (fe.energy(XY, x) - fe.energy(Z, x)) for x in (0.01, 0.02)]
co_small = [co.energy(X, x) - co.energy(Z, x) for x in (0.01, 0.02)]
fe_power = exponent(fe_small[0][0], fe_small[1][0])
co_power = exponent(co_small[0][0], co_small[1][0])
assert abs(fe_power - 4) < 0.3, fe_power
assert abs(co_power - 2) < 0.3, co_power
diagonal_ratio = 4 * (fe.energy(XYZ, 0.02) - fe.energy(Z, 0.02))[0] / fe_small[1][0]
assert abs(diagonal_ratio - 4 / 3) < 0.05, diagonal_ratio

k_fe = 4 * (fe.energy(XY, xi_fe) - fe.energy(Z, xi_fe))
co_x = co.energy(X, xi_co)
k_co = co_x - co.energy(Z, xi_co)
basal = co_x - co.energy((0, 1, 0), xi_co)
assert abs(basal[0]) < 0.01 * abs(k_co[0])

fe_coarse = Crystal(bcc, bcc_sites, (24, 24, 24), 7, 2.0, fe.scale)
co_coarse = Crystal(hcp, hcp_sites, (18, 18, 10), 8, 1.5, co.scale)
k_fe_coarse = 4 * (fe_coarse.energy(XY, xi_fe) - fe_coarse.energy(Z, xi_fe))
k_co_coarse = co_coarse.energy(X, xi_co) - co_coarse.energy(Z, xi_co)
# An order-of-magnitude estimate needs no finer mesh agreement than this.
assert abs(k_fe_coarse[0] / k_fe[0] - 1) < 0.3
assert abs(k_co_coarse[0] / k_co[0] - 1) < 0.3

# ---------- printed results ----------
MICRO = 1e6
bare_co, bare_fe = xi_co**2 / WIDTH, xi_fe**4 / WIDTH**3
print("SMALL MODELS")
print("xi powers, harmonics 2,4,6, even part:", np.round(even_powers, 3))
print("xi powers, harmonics 2,4, odd part:", np.round(odd_powers, 3))
print(f"second-order difference, sum: {second_formula:.6f} 1/eV")
print(f"second-order difference, diagonalization: {second_numeric:.6f} 1/eV")
print(f"cubic power: {cubic_power:.3f}; with tetragonal field: {tetra_power:.3f}")
print(f"all band energies doubled: cubic x {cubic_wide:.4f}, "
      f"tetragonal x {tetra_wide:.4f}")
print("fixed-number correction powers, low symmetry and cubic:",
      np.round(number_powers, 3))
print("ATOMS")
print(f"xi Fe 3d7 4s1: {xi_fe:.4f} eV; virial ratio {virial_fe:.5f}")
print(f"xi Co 3d8 4s1: {xi_co:.4f} eV; virial ratio {virial_co:.5f}")
print(f"xi ratio Co/Fe: {xi_co / xi_fe:.3f}")
print("BARE ESTIMATES")
print(f"band width W: {WIDTH:.1f} eV")
print(f"xi/W: Fe {xi_fe / WIDTH:.5f}, Co {xi_co / WIDTH:.5f}")
print(f"Co xi^2/W: {bare_co * MICRO:.1f} microeV/atom")
print(f"Fe xi^4/W^3: {bare_fe * MICRO:.4f} microeV/atom")
print(f"ratio Co/Fe of bare estimates: {bare_co / bare_fe:.0f}")
print(f"Fe xi^2/W, if cubic symmetry did not forbid it: "
      f"{xi_fe**2 / WIDTH * MICRO:.1f} microeV/atom")
for d in (1.0, 2.0):
    print(f"denominator D={d:.0f} eV: Co xi^2/D {xi_co**2 / d * MICRO:.0f}, "
          f"Fe xi^4/D^3 {xi_fe**4 / d**3 * MICRO:.3f} microeV/atom")
print("LATTICE MODELS")
print(f"exchange splitting: Fe {fe.split:.1f} eV, Co {co.split:.1f} eV")
print(f"d electrons: Fe 7, Co 8; spin moments: {fe.moment:.2f}, "
      f"{co.moment:.2f} Bohr magnetons/atom")
print(f"xi powers: bcc {fe_power:.3f}, hcp {co_power:.3f}")
print(f"bcc [E111-E001]/[E110-E001]: {diagonal_ratio:.4f}")
for i, t in enumerate(SMEARINGS):
    print(f"smearing {t:.1f} eV: hcp K_u {k_co[i] * MICRO:.3f}, "
          f"bcc K1 {k_fe[i] * MICRO:.4f} microeV/atom")
    print(f"  prefactors: c2 {k_co[i] / bare_co:.4f}, c4 {k_fe[i] / bare_fe:.3f}")
    print(f"  |K_u/K1|: {abs(k_co[i] / k_fe[i]):.1f}; convergence bound on xi: "
          f"{np.pi * t / ls_norm:.3f} eV")
print(f"coarser mesh, smearing 0.2 eV: hcp {k_co_coarse[0] * MICRO:.3f}, "
      f"bcc {k_fe_coarse[0] * MICRO:.4f} microeV/atom")
print(f"hcp basal-plane E(x)-E(y): {basal[0] * MICRO:.2e} microeV/atom")
print("ALL CHECKS PASSED")
```

It prints:

```
SMALL MODELS
xi powers, harmonics 2,4,6, even part: [1.997 4.019 6.03 ]
xi powers, harmonics 2,4, odd part: [2.992 4.995]
second-order difference, sum: 0.027583 1/eV
second-order difference, diagonalization: 0.027578 1/eV
cubic power: 3.963; with tetragonal field: 1.969
all band energies doubled: cubic x 0.1258, tetragonal x 0.5027
fixed-number correction powers, low symmetry and cubic: [4.012 5.942]
ATOMS
xi Fe 3d7 4s1: 0.0549 eV; virial ratio 0.99979
xi Co 3d8 4s1: 0.0702 eV; virial ratio 0.99979
xi ratio Co/Fe: 1.279
BARE ESTIMATES
band width W: 5.0 eV
xi/W: Fe 0.01098, Co 0.01404
Co xi^2/W: 986.2 microeV/atom
Fe xi^4/W^3: 0.0727 microeV/atom
ratio Co/Fe of bare estimates: 13574
Fe xi^2/W, if cubic symmetry did not forbid it: 602.7 microeV/atom
denominator D=1 eV: Co xi^2/D 4931, Fe xi^4/D^3 9.082 microeV/atom
denominator D=2 eV: Co xi^2/D 2465, Fe xi^4/D^3 1.135 microeV/atom
LATTICE MODELS
exchange splitting: Fe 2.0 eV, Co 1.5 eV
d electrons: Fe 7, Co 8; spin moments: 2.65, 1.75 Bohr magnetons/atom
xi powers: bcc 3.986, hcp 2.002
bcc [E111-E001]/[E110-E001]: 1.3332
smearing 0.2 eV: hcp K_u 68.758, bcc K1 0.5145 microeV/atom
  prefactors: c2 0.0697, c4 7.082
  |K_u/K1|: 133.6; convergence bound on xi: 0.419 eV
smearing 0.4 eV: hcp K_u 17.758, bcc K1 0.0484 microeV/atom
  prefactors: c2 0.0180, c4 0.666
  |K_u/K1|: 367.1; convergence bound on xi: 0.838 eV
coarser mesh, smearing 0.2 eV: hcp 68.756, bcc 0.5145 microeV/atom
hcp basal-plane E(x)-E(y): -5.66e-06 microeV/atom
ALL CHECKS PASSED
```
